# Two-photon interference visibility of remote emitters with slow Gaussian detuning: a program that tests the result

```python
"""
Two-photon interference of remote emitters with slow Gaussian detuning noise.

Result under test:
    V = sqrt(pi/2) (G/s) exp(G^2/(2 s^2)) erfc(G/(sqrt(2) s))
V : visibility, 1 - P(coincidence)/P(coincidence, distinguishable photons)
G : intensity decay rate of both emitters (1/s)
s : standard deviation of the relative angular detuning (rad/s)
The detuning is constant during a photon pair; the beam splitter is 50:50.
Tests use dimensionless units in which the decay rate is of order one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import erfcx, wofz


def visibility(rate, spread):
    return np.sqrt(np.pi / 2) * rate / spread * erfcx(rate / (np.sqrt(2) * spread))


def visibility_general(rate, spread, dephasing=0.0, mean_detuning=0.0):
    """dephasing is the sum of the pure dephasing rates of both emitters."""
    z = (mean_detuning + 1j * (rate + dephasing)) / (np.sqrt(2) * spread)
    return np.sqrt(np.pi / 2) * rate / spread * wofz(z).real


def visibility_unequal(rate1, rate2, spread):
    mean_rate = (rate1 + rate2) / 2
    return rate1 * rate2 / mean_rate**2 * visibility(mean_rate, spread)


def visibility_correlated(rate, spread, corr_time):
    """Exponentially correlated Gaussian detuning; u = spread * delay."""
    k = spread * corr_time

    def integrand(u):
        return np.exp(-rate * u / spread - k**2 * (u / k + np.expm1(-u / k)))
    value = quad(integrand, 0, 60, points=[1, 3, 8], epsabs=1e-12, limit=300)[0]
    return rate / spread * value


def gaussian_grid(spread, mean=0.0, half_width=8.0, count=321):
    grid = mean + np.linspace(-half_width, half_width, count) * spread
    weight = np.exp(-((grid - mean) / spread)**2 / 2)
    return grid, weight / weight.sum()


def packet(t, rate, omega, start=0.0):
    return np.sqrt(rate) * np.exp(-(rate / 2 + 1j * omega) * (t - start))


rng = np.random.default_rng(7)

# Beam splitter: count all output states of two photons in three time bins.
u = rng.normal(size=3) + 1j * rng.normal(size=3)
v = rng.normal(size=3) + 1j * rng.normal(size=3)
u /= np.linalg.norm(u)
v /= np.linalg.norm(v)
amplitudes = {}
for i in range(3):
    for j in range(3):
        for p in "cd":
            for q in "cd":
                key = tuple(sorted([(p, i), (q, j)]))
                sign = -1 if q == "d" else 1
                amplitudes[key] = amplitudes.get(key, 0) + sign * u[i] * v[j] / 2
prob = {k: abs(a)**2 * (2 if k[0] == k[1] else 1) for k, a in amplitudes.items()}
coincidence = sum(w for k, w in prob.items() if k[0][0] != k[1][0])
assert abs(sum(prob.values()) - 1) < 1e-12
assert abs(coincidence - (1 - abs(np.vdot(u, v))**2) / 2) < 1e-12

# Wave-packet overlap by time integration, then average over the detuning.
time = np.linspace(0, 30, 6001)
max_error = 0.0
for spread in (0.3, 1.0, 3.0):
    detunings, weights = gaussian_grid(spread)
    overlaps = np.array([simpson(np.conj(packet(time, 1.0, d)) * packet(time, 1.0, 0.0),
                                 x=time) for d in detunings])
    assert np.allclose(abs(overlaps)**2, 1 / (1 + detunings**2), atol=1e-6)
    numeric = np.sum(weights * abs(overlaps)**2)
    max_error = max(max_error, abs(numeric - visibility(1.0, spread)))
assert max_error < 1e-6

# Delay-resolved coincidence density from the two-photon amplitude.
spread = 1.7
detunings, weights = gaussian_grid(spread)
for delay in (0.4, 1.5):
    for chosen, w in ((np.array([2.3]), np.array([1.0])), (detunings, weights)):
        density = 0.0
        for d, wd in zip(chosen, w):
            amp = (packet(time, 1.0, 0.0) * packet(time + delay, 1.0, d)
                   - packet(time, 1.0, d) * packet(time + delay, 1.0, 0.0)) / 2
            density += wd * simpson(abs(amp)**2, x=time)
        beat = np.cos(2.3 * delay) if len(chosen) == 1 else np.exp(-(spread * delay)**2 / 2)
        assert abs(density - np.exp(-delay) * (1 - beat) / 4) < 1e-7

# Independent detunings of the two emitters: their variances add.
d1, w1 = gaussian_grid(0.9)
d2, w2 = gaussian_grid(1.4)
two_emitter = np.sum(np.outer(w1, w2) / (1 + (d1[:, None] - d2[None, :])**2))
assert abs(two_emitter - visibility(1.0, np.hypot(0.9, 1.4))) < 1e-8

# Limits of narrow and broad detuning distributions, and steady decrease.
assert abs((1 - visibility(1.0, 0.01)) / 0.01**2 - 1) < 1e-3
assert abs(visibility(1.0, 1e3) - (np.sqrt(np.pi / 2) / 1e3 - 1e-6)) < 2e-9
assert np.all(np.diff(visibility(1.0, np.logspace(-2, 3, 400))) < 0)

# Pure dephasing and mean detuning: product of discretised density matrices.
step = 0.02
t = (np.arange(700) + 0.5) * step
lag = t[:, None] - t[None, :]
envelope = np.exp(-(t[:, None] + t[None, :]) / 2)
rho1 = envelope * np.exp(-0.3 * abs(lag))
rho2 = envelope * np.exp(-0.5 * abs(lag))
detunings, weights = gaussian_grid(0.8, mean=0.6, half_width=6.0, count=61)
trace = 0.0
for d, w in zip(detunings, weights):
    trace += w * step**2 * np.sum(rho1 * np.exp(-1j * d * lag) * rho2.T).real
assert abs(trace - visibility_general(1.0, 0.8, 0.8, 0.6)) < 5e-4

# Unequal decay rates and unequal start times.
overlap = simpson(np.conj(packet(time, 1.0, 0.7)) * packet(time, 2.0, 0.0), x=time)
assert abs(abs(overlap)**2 - 2.0 / (1.5**2 + 0.7**2)) < 1e-6
late = np.linspace(0.6, 30.6, 6001)
overlap = simpson(np.conj(packet(late, 1.0, 0.7)) * packet(late, 1.0, 0.0, 0.6), x=late)
assert abs(abs(overlap)**2 - np.exp(-0.6) / (1 + 0.7**2)) < 1e-6
d, w = gaussian_grid(1.1)
assert abs(np.sum(w * 2.0 / (1.5**2 + d**2)) - visibility_unequal(1.0, 2.0, 1.1)) < 1e-8

# Multiphoton emission: photon-number correlation of the outputs in Fock space.
lower = np.diag(np.sqrt([1.0, 2.0]), 1)
a_op, b_op = np.kron(lower, np.eye(3)), np.kron(np.eye(3), lower)
number_prob = np.array([0.5, 0.46, 0.04])
mean_number = number_prob @ np.arange(3)
g_test = 2 * number_prob[2] / mean_number**2
joint_prob = np.kron(number_prob, number_prob)


def output_correlation(mode_overlap):
    same, other = np.sqrt(mode_overlap), np.sqrt(1 - mode_overlap)
    c_ops = [(a_op + same * b_op) / np.sqrt(2), other * b_op / np.sqrt(2)]
    d_ops = [(a_op - same * b_op) / np.sqrt(2), -other * b_op / np.sqrt(2)]
    return sum(np.sum(abs(c @ dd)**2 @ joint_prob) for c in c_ops for dd in d_ops)


measured = 1 - output_correlation(0.6) / output_correlation(0.0)
assert abs(measured - 0.6 / (1 + g_test)) < 1e-12

# Detuning that wanders during emission: simulated frequency trajectories.
runs, dt, sim_spread, sim_corr = 20000, 0.01, 3.0, 0.5
freq = sim_spread * rng.normal(size=runs)
phase = np.zeros(runs)
overlap = np.zeros(runs, complex)
keep = np.exp(-dt / sim_corr)
for n in range(1000):
    overlap += dt * np.exp(-(n + 0.5) * dt + 1j * (phase + freq * dt / 2))
    phase += freq * dt
    freq = keep * freq + sim_spread * np.sqrt(1 - keep**2) * rng.normal(size=runs)
sim_value = np.mean(abs(overlap)**2)
sim_error = np.std(abs(overlap)**2) / np.sqrt(runs)
sim_formula = visibility_correlated(1.0, sim_spread, sim_corr)
assert abs(sim_value - sim_formula) < 5 * sim_error
assert sim_value - visibility(1.0, sim_spread) > 5 * sim_error
# Slow against 1/spread is enough, even when fast against the lifetime.
fast_ratio = visibility_correlated(1.0, 180.0, 10 / 180.0) / visibility(1.0, 180.0)
assert 1 < fast_ratio < 1.04

# Worked example: rough values for cold point-defect emitters in GaN.
hbar_mev = const.hbar / const.e * 1e3
fwhm_factor = 2 * np.sqrt(2 * np.log(2))
lifetime_ns, wavelength_nm, fwhm_mev = 1.0, 650.0, 0.2
rate = 1e9 / lifetime_ns
sigma_one_mev = fwhm_mev / fwhm_factor
sigma_rel_mev = np.sqrt(2) * sigma_one_mev
spread = sigma_rel_mev / hbar_mev
fwhm_nm = wavelength_nm**2 * fwhm_mev * 1e-3 * const.e / (const.h * const.c) * 1e-9
base = visibility(rate, spread)
direct = 2 * quad(lambda y: np.exp(-y * y / 2) / np.sqrt(2 * np.pi)
                  / (1 + (y * spread / rate)**2), 0, 12,
                  points=[0.003, 0.01, 0.03, 0.1, 1], epsabs=1e-13, limit=300)[0]
assert abs(direct / base - 1) < 1e-7


def spread_ratio(target):
    return brentq(lambda r: visibility(1.0, r) - target, 1e-3, 1e3)


ratio50, ratio90 = spread_ratio(0.5), spread_ratio(0.9)


def line_uev(ratio):
    return fwhm_factor * ratio * rate * hbar_mev * 1e3 / np.sqrt(2)


fast_rate = spread / ratio50
narrow_spread = ratio50 * rate

# Assumed sizes of the neglected effects.
tuning_error_mev, dephasing_each, warm_fwhm_mev = 0.1, 5e9, 5.0
second_lifetime_ns, offset_ps, g_zero = 2.0, 50.0, 0.2
zero_phonon_share, sideband_mev, corr_ns = 0.5, 30.0, 1.0
deph = 2 * dephasing_each
offset = offset_ps * 1e-12
v_tuning = visibility_general(rate, spread, 0.0, tuning_error_mev / hbar_mev)
v_deph = visibility_general(rate, spread, deph)
v_warm = visibility_general(rate, spread, warm_fwhm_mev / hbar_mev - rate)
v_unequal = visibility_unequal(rate, 1e9 / second_lifetime_ns, spread)
v_sideband = rate / (sideband_mev / hbar_mev)
v_unfiltered = zero_phonon_share**2 * base + (1 - zero_phonon_share)**2 * v_sideband
v_corr = visibility_correlated(rate, spread, corr_ns * 1e-9)

print("TESTS")
print(f"largest error of V formula, time integration: {max_error:.1e}")
print(f"simulated wandering detuning, V: {sim_value:.4f} +- {sim_error:.4f}")
print(f"formula for wandering detuning, V: {sim_formula:.4f}")
print(f"static formula, same spread, V: {visibility(1.0, sim_spread):.4f}")
print("UNIVERSAL CURVE (spread/rate : V)")
for r in (0.1, 0.3, 1.0, 3.0, 10.0):
    print(f"{r:.1f} : {visibility(1.0, r):.4f}")
print("GaN EXAMPLE, ROUGH INPUTS")
print(f"lifetime: {lifetime_ns:.1f} ns")
print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"Gaussian line, full width, each emitter: {fwhm_mev:.2f} meV")
print(f"same width in wavelength: {fwhm_nm:.4f} nm")
print("RESULTS")
print(f"decay rate: {rate:.3e} 1/s")
print(f"hbar times decay rate: {hbar_mev * rate * 1e3:.4f} ueV")
print(f"standard deviation, each emitter: {sigma_one_mev:.5f} meV")
print(f"standard deviation, relative: {sigma_rel_mev:.5f} meV")
print(f"relative angular spread: {spread:.4e} rad/s")
print(f"spread/rate: {spread / rate:.2f}")
print(f"argument x of erfcx: {rate / (np.sqrt(2) * spread):.6f}")
print(f"erfcx(x): {erfcx(rate / (np.sqrt(2) * spread)):.6f}")
print(f"visibility V: {base:.6f}")
print(f"V by direct detuning average: {direct:.6f}")
print(f"leading broad-line estimate of V: {np.sqrt(np.pi / 2) * rate / spread:.6f}")
print(f"coincidence probability: {(1 - base) / 2:.6f}")
print("DESIGN TARGETS")
print(f"spread/rate for V = 0.5: {ratio50:.4f}")
print(f"spread/rate for V = 0.9: {ratio90:.4f}")
print(f"full width per emitter for V = 0.5: {line_uev(ratio50):.4f} ueV")
print(f"full width per emitter for V = 0.9: {line_uev(ratio90):.4f} ueV")
print(f"rate enhancement for V = 0.5, original line: {fast_rate / rate:.1f}")
print(f"lifetime after enhancement: {1e12 / fast_rate:.3f} ps")
print("NEGLECTED EFFECTS, ONE AT A TIME (V)")
print(f"tuning error {tuning_error_mev:.1f} meV: {v_tuning:.6f}")
print(f"pure dephasing {dephasing_each:.0e} 1/s each: {v_deph:.6f}")
print(f"warm, homogeneous width {warm_fwhm_mev:.0f} meV: {v_warm:.2e}")
print(f"lifetimes {lifetime_ns:.0f} and {second_lifetime_ns:.0f} ns: {v_unequal:.6f}")
print(f"start offset {offset_ps:.0f} ps: {base * np.exp(-rate * offset):.6f}")
print(f"multiphoton g = {g_zero:.1f}: {base / (1 + g_zero):.6f}")
print(f"no filter, zero-phonon share {zero_phonon_share:.1f}, "
      f"sideband {sideband_mev:.0f} meV: {v_unfiltered:.6f}")
print(f"correlation time {corr_ns:.0f} ns: {v_corr:.6f}")
print("SAME EFFECTS AT THE TWO V = 0.5 DESIGNS")
print(f"narrow line, dephasing: {visibility_general(rate, narrow_spread, deph):.4f}")
print(f"fast decay, dephasing: {visibility_general(fast_rate, spread, deph):.4f}")
print(f"narrow line, start offset: {0.5 * np.exp(-rate * offset):.4f}")
print(f"fast decay, start offset: {0.5 * np.exp(-fast_rate * offset):.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS
largest error of V formula, time integration: 3.2e-11
simulated wandering detuning, V: 0.3720 +- 0.0016
formula for wandering detuning, V: 0.3722
static formula, same spread, V: 0.3263
UNIVERSAL CURVE (spread/rate : V)
0.1 : 0.9903
0.3 : 0.9273
1.0 : 0.6557
3.0 : 0.3263
10.0 : 0.1159
GaN EXAMPLE, ROUGH INPUTS
lifetime: 1.0 ns
wavelength: 650 nm
Gaussian line, full width, each emitter: 0.20 meV
same width in wavelength: 0.0682 nm
RESULTS
decay rate: 1.000e+09 1/s
hbar times decay rate: 0.6582 ueV
standard deviation, each emitter: 0.08493 meV
standard deviation, relative: 0.12011 meV
relative angular spread: 1.8248e+11 rad/s
spread/rate: 182.48
argument x of erfcx: 0.003875
erfcx(x): 0.995643
visibility V: 0.006838
V by direct detuning average: 0.006838
leading broad-line estimate of V: 0.006868
coincidence probability: 0.496581
DESIGN TARGETS
spread/rate for V = 0.5: 1.6340
spread/rate for V = 0.9: 0.3663
full width per emitter for V = 0.5: 1.7908 ueV
full width per emitter for V = 0.9: 0.4014 ueV
rate enhancement for V = 0.5, original line: 111.7
lifetime after enhancement: 8.954 ps
NEGLECTED EFFECTS, ONE AT A TIME (V)
tuning error 0.1 meV: 0.004843
pure dephasing 5e+09 1/s each: 0.006550
warm, homogeneous width 5 meV: 1.32e-04
lifetimes 1 and 2 ns: 0.004564
start offset 50 ps: 0.006505
multiphoton g = 0.2: 0.005699
no filter, zero-phonon share 0.5, sideband 30 meV: 0.001715
correlation time 1 ns: 0.006848
SAME EFFECTS AT THE TWO V = 0.5 DESIGNS
narrow line, dephasing: 0.0890
fast decay, dephasing: 0.4837
narrow line, start offset: 0.4756
fast decay, start offset: 0.0019
ALL CHECKS PASSED
```
